Effective resistance of a distributed gate finger

Result

A gate finger of end-to-end metal resistance R and total gate admittance Y, fed at one end and open at the other, has the input impedance

Zin = √(R/Y) coth √(RY) = 1/Y + R/3 − R²Y/45 + …

To the order that does not depend on Y, the metal therefore acts as a single resistor Rg in series with the whole gate admittance. Its value is

Rg = R/3 for feed at one end,
Rg = R/12 for feed at both ends,
Rg = R/(3n²) when the same total width is split into n parallel fingers, each fed at one end.


1. Premises and conventions

Geometry. The gate length L is the short side of the gate, measured from source to drain. The gate width W is the long side. The coordinate z runs along the width from the feed at z = 0 to the far end at z = W. Gate current enters at the feed and flows along z, so the resistance that matters is the one measured along W.

Signals. All voltages and currents are small sinusoidal signals with time factor exp(jωt), written as complex peak amplitudes. V(z) is the voltage of the metal against ground, and I(z) is the current in the metal, counted positive towards increasing z.

The derivation uses these premises:

(a) The metal is uniform and its series impedance is purely resistive. A slice of width dz has resistance (R/W) dz, with R > 0.

(b) Source and drain are at signal ground along the whole width. A slice dz of the gate then draws the current (Y/W) V dz, with the same Y at every z.

(c) The gate admittance is passive and not zero: Re Y ≥ 0 and Y ≠ 0.

(d) No current leaves the metal at an open end.

(e) Feeds and the connections between fingers have no impedance of their own.

For a purely capacitive gate of total capacitance C, Y = jωC.


2. Equations of the line

Ohm's law for the slice between z and z + dz gives

V(z + dz) − V(z) = −(R/W) I dz.

Conservation of current for the same slice gives

I(z + dz) − I(z) = −(Y/W) V dz.

Divide by dz, let dz go to zero, and use the scaled coordinate s = z/W, which runs from 0 to 1. The width then drops out:

dV/ds = −R I (1)
dI/ds = −Y V (2)

Differentiating (1) and inserting (2) leaves one equation for the voltage:

d²V/ds² = θ² V, with θ² = RY. (3)

Either square root may be taken for θ, because the final impedance is even in θ. By premises (a) and (c), RY is neither zero nor a negative real number. The zeros of cosh θ and sinh θ all lie at θ² = 0 or at negative real θ², so both functions differ from zero here and may be divided by.


3. Finger fed at one end

The general solution of (3), written around the far end, is

V(s) = A cosh[θ(1 − s)] + B sinh[θ(1 − s)].

Equation (1) then gives the current:

I(s) = −(1/R) dV/ds = (θ/R) {A sinh[θ(1 − s)] + B cosh[θ(1 − s)]}.

At the open end, I(1) = θB/R = 0, so B = 0. At the feed, V(0) = V₀, so A = V₀/cosh θ. Hence

V(s) = V₀ cosh[θ(1 − s)] / cosh θ
I(s) = (θ/R) V₀ sinh[θ(1 − s)] / cosh θ (4)

The input impedance is the ratio of the two at s = 0:

Zin = V(0)/I(0) = (R/θ) coth θ = √(R/Y) coth √(RY). (5)

In the last form √(R/Y) stands for R/θ, which fixes its sign once θ is chosen.


4. Expansion for small RY

Write u = θ² = RY. The power series of cosh θ and of (sinh θ)/θ contain whole powers of u:

cosh θ = 1 + u/2 + u²/24 + …
(sinh θ)/θ = 1 + u/6 + u²/120 + …

Their quotient is θ coth θ = 1 + a u + b u² + …. Multiplying this by the second series must reproduce the first, which fixes the coefficients one after another:

order u: a + 1/6 = 1/2, so a = 1/3
order u²: b + a/6 + 1/120 = 1/24, so b = 1/24 − 1/18 − 1/120 = −1/45

Equation (5) can be written as Zin = (θ coth θ)/Y, because R/θ² = 1/Y. Therefore

Zin = 1/Y + R/3 − R²Y/45 + … (6)

The quotient is singular where (sinh θ)/θ vanishes, and the zero nearest to u = 0 is u = −π². The series thus converges for |RY| < π².

The effective gate resistance is defined as the part of Zin − 1/Y that remains when Y goes to zero at fixed R. Equation (6) gives Rg = R/3.

For Y = jωC, the term −R²Y/45 is imaginary. All coefficients of the series are real, so the first correction to the input resistance comes from the following term and is of second order in ωRC.

If each slice of the gate also has a channel resistance in series with its capacitance, the total admittance obeys 1/Y = Ri + 1/(jωC), where Ri is the resistance of all slices in parallel. Equation (6) then gives an input resistance Ri + R/3, up to terms of order R²Y. The metal and the channel contribute separate series terms.


5. Where the factor one third comes from

The same factor follows from the voltage drop. Integrating (2) over the finger, with I(1) = 0, gives

I(0) = Y Vm,

where Vm is the mean of V(s) over the width. Splitting V₀ into Vm and the rest gives

Zin = 1/Y + (V₀ − Vm)/I(0).

The second term is the mean voltage drop per unit of input current. From (4),

I(s)/I(0) = sinh[θ(1 − s)] / sinh θ,

which tends to 1 − s when θ goes to zero. The current then falls linearly from its full value at the feed to zero at the open end. Integrating (1) with this current gives the drop up to the point s:

V₀ − V(s) = R I(0) (s − s²/2).

At the far end the drop is R I(0)/2. Its mean over the width is R I(0) (1/2 − 1/6) = R I(0)/3. The resistance R/3 thus represents the mean drop, and R/2 would represent the drop at the end.

The dissipated power gives the same value. For Y = jωC, power is lost in the metal alone. With peak amplitudes, the average input power equals the loss:

½ |I(0)|² Re Zin = ½ R ∫₀¹ |I(s)|² ds. (7)

Inserting the linear current gives Re Zin = R ∫₀¹ (1 − s)² ds = R/3.


6. Finger fed at both ends

Now both ends are held at V₀, and the input current is the sum of the currents entering at the two ends. Equation (3) and the two end conditions do not change when s is replaced by 1 − s. Since sinh θ ≠ 0, the solution is unique, so it must have the same symmetry. The slope of V therefore vanishes at the middle, and by (1) the current there is zero.

The finger can be cut at the middle without changing anything. This leaves two half-fingers, each with resistance R/2 and admittance Y/2, fed at one end and open at the other. For each half, the product of resistance and admittance is RY/4, while their ratio is still R/Y. Equation (5) gives √(R/Y) coth(θ/2) per half, and the two halves are in parallel:

Zin = ½ √(R/Y) coth(½ √(RY)). (8)

Applying (6) to each half gives

Zin = ½ [2/Y + (R/2)/3 + …] = 1/Y + R/12 + …

Hence Rg = R/12, a quarter of the one-end value. One factor of two comes from the halved resistance of each path, the other from the two paths in parallel.

A single feed at the middle gives the same result, because it also drives two open half-fingers in parallel.


7. Fixed total width split into n fingers

Let R and Y still denote the values of the unsplit finger of width W. Cut it into n equal fingers with the same gate length and metal cross-section, and feed each at one end from a common node. Each finger has resistance R/n and admittance Y/n. The n equal impedances are in parallel, so

Zin = (1/n) √(R/Y) coth(√(RY)/n)
    = (1/n) [n/Y + R/(3n) + …]
    = 1/Y + R/(3n²) + … (9)

The term 1/Y is unchanged, because the total gate area is unchanged. The effective resistance is

Rg = R/(3n²).

With n = 2 this is R/12, in agreement with section 6. If each of the n fingers is fed at both ends, the quarter from section 6 applies to each, and Rg = R/(12n²).

The exponent depends on what is held fixed. If the width of each finger is fixed and more fingers are added, each finger keeps its own resistance R₁, and Rg = R₁/(3n). The total width then grows with n.


8. Numerical illustration

Take an aluminium gate on GaAs with L = 0.5 µm and W = 100 µm, at a frequency of 10 GHz. The metal is modelled as a bar of rectangular cross-section with an assumed thickness t = 0.5 µm and an assumed resistivity ρ = 3 × 10⁻⁸ Ω m. Its end-to-end resistance is

R = ρW/(Lt) = 12.0 Ω.

The gate admittance is modelled as that of a parallel-plate capacitor across a depleted GaAs layer of assumed depth d = 0.1 µm. With the compiled static dielectric constant ε = 12.87 at 300 K (Rakita 2019),

C = ε ε₀ L W/d = 57.0 fF.

The expansion parameter is |RY| = ωRC = 0.0430, which lies inside the range of convergence |RY| < π².

The effective gate resistances of this model finger are

one finger, fed at one end: R/3 = 4.00 Ω
one finger, fed at both ends: R/12 = 1.00 Ω
four fingers of width W/4, each fed at one end: R/48 = 0.250 Ω

For the single finger fed at one end, the real part of the closed form (5) is lower than R/3 by the fraction 1.2 × 10⁻⁵. At this frequency the input of the model finger is therefore represented by Rg = 4.00 Ω in series with C, whose reactance has the magnitude 1/(ωC) = 279 Ω.